# Boron diffusion in silicon under pressure: leading exponential and first correction: a numerical check

```python
# Result under test: at fixed temperature T, hydrostatic pressure P changes
# the boron diffusivity D in silicon by D(P)/D(0) = exp(-P*V/(k*T)),
# where V is the activation volume. V = -0.0034 nm^3, P = 1 GPa, T = 1083 K
# give a rise of about one quarter, for equilibrium self-interstitials
# and intrinsic silicon.
# Units inside: nm, eV, GPa, K, s. GPA_NM3 converts GPa*nm^3 to eV.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

GPA_NM3 = 1e-18 / const.e
K_EV = const.k / const.e
T = 1083.0
P = 1.0
V_ACT = -0.0034
kT = K_EV * T
work = P * V_ACT * GPA_NM3
exponent = -work / kT
factor = np.exp(exponent)
assert 0.20 < factor - 1 < 0.30

# Rough typical properties of silicon and of boron diffusion in it
LATTICE = 0.543          # nm
BULK = 100.0             # GPa
GRUNEISEN = 1.0
D_PREF = 1.0             # cm^2/s
E_ACT = 3.5              # eV
GAP_HOT = 0.85           # eV, at the anneal temperature
GAP_SLOPE = -0.015       # eV/GPa
DOS_MASS = 1.1           # electron masses, both bands
omega = LATTICE**3 / 8   # volume per atom, nm^3

# --- Constant-pressure partition functions, by quadrature over volume ---
u = np.linspace(-0.15, 0.15, 12001)   # volume change of a 64-atom cell
cell = 64 * omega


def log_z_and_mean(pressure, stiffness, shift, cubic):
    """Log partition function and mean volume change of one state."""
    d = u - shift
    energy = 0.5 * stiffness * GPA_NM3 * d**2 - cubic * d**3
    a = -(energy + pressure * GPA_NM3 * u) / kT
    top = a.max()
    weight = np.exp(a - top)
    total = weight.sum() * (u[1] - u[0])
    return top + np.log(total), (weight * u).sum() / weight.sum()


normal = (BULK / cell, 0.0, 300.0)
activated = (0.95 * BULK / cell, V_ACT, 400.0)


def free_energy(pressure, upper, lower):
    return -kT * (log_z_and_mean(pressure, *upper)[0]
                  - log_z_and_mean(pressure, *lower)[0])


dp = 0.01
slope_volume = (free_energy(0.5 + dp, activated, normal)
                - free_energy(0.5 - dp, activated, normal)) / (2*dp*GPA_NM3)
mean_volume = (log_z_and_mean(0.5, *activated)[1]
               - log_z_and_mean(0.5, *normal)[1])
assert abs(slope_volume - mean_volume) < 1e-7

# Activated state softer by one atomic volume's worth of compliance
compliance_term = P**2 * omega * GPA_NM3 / (2 * BULK * kT)
hard = (BULK / cell, 0.0, 0.0)
soft = (BULK / (cell + omega), V_ACT, 0.0)
log_ratio = -(free_energy(P, soft, hard) - free_energy(0, soft, hard)) / kT
assert abs(log_ratio - (exponent + compliance_term)) < 1e-6

# --- Pair diffusion: slow eigenvalue of the two-state rate matrix ---
mp.mp.dps = 60
V_INT, V_PAIR, V_MIG = -0.0060, 0.0010, 0.0016   # illustrative split, nm^3
G_INT, G_PAIR, G_MIG = 3.5, -0.6, 0.6            # model energies, eV
assert abs(V_INT + V_PAIR + V_MIG - V_ACT) < 1e-12


def boltz(energy, volume, pressure):
    return mp.exp(-mp.mpf(energy + pressure * volume * GPA_NM3) / kT)


def pair_diffusivity(pressure, frozen=False, barrier_volume=0.004):
    """D in units of (hop length)^2 * (attempt frequency)."""
    interstitials = boltz(G_INT, V_INT, 0.0 if frozen else pressure)
    capture = boltz(0.3, barrier_volume, pressure)
    bind = interstitials * capture
    release = capture / boltz(G_PAIR, V_PAIR, pressure)
    hop = boltz(G_MIG, V_MIG, pressure)
    q = mp.mpf("1e-4")
    loss = 2 * hop * (1 - mp.cos(q))
    rates = mp.matrix([[-bind, release], [bind, -release - loss]])
    values = mp.eig(rates, left=False, right=False)
    return min(abs(z) for z in values) / q**2


d_zero = pair_diffusivity(0.0)
assert abs(d_zero / boltz(G_INT + G_PAIR + G_MIG, 0, 0) - 1) < 1e-5
for v_bar in (-0.005, 0.004):
    ratio = pair_diffusivity(P, False, v_bar) / pair_diffusivity(0, False, v_bar)
    assert abs(ratio / factor - 1) < 1e-5
frozen_factor = np.exp(-P * (V_PAIR + V_MIG) * GPA_NM3 / kT)
frozen_ratio = pair_diffusivity(P, True) / pair_diffusivity(0, True)
assert abs(frozen_ratio / frozen_factor - 1) < 1e-5

# --- Spreading of a Gaussian marker, by solving the diffusion equation ---
SIGMA0 = 10.0    # nm
TIME = 3600.0    # s
D0_cm = D_PREF * np.exp(-E_ACT / kT)
D0_nm = D0_cm * 1e14
x = np.arange(-100.0, 101.0)
laplace = (np.diag(-2*np.ones(x.size)) + np.diag(np.ones(x.size-1), 1)
           + np.diag(np.ones(x.size-1), -1))
laplace[0, 0] = laplace[-1, -1] = -1
marker = np.exp(-x**2 / (2 * SIGMA0**2))
widths = []
for diffusivity in (D0_nm, D0_nm * factor):
    profile = expm(laplace * diffusivity * TIME) @ marker
    variance = (profile * x**2).sum() / profile.sum()
    width = np.sqrt(SIGMA0**2 + 2 * diffusivity * TIME)
    assert abs(np.sqrt(variance) / width - 1) < 1e-6
    widths.append(width)

# --- Temperature rise that would mimic the pressure ---
T_same = brentq(lambda t: -E_ACT/(K_EV*t) + E_ACT/kT - exponent, T, T + 100)
dT_formula = kT * T * exponent / E_ACT
assert abs(dT_formula / (T_same - T) - 1) < 0.01
one_kelvin = np.exp(E_ACT/kT - E_ACT/(K_EV*(T + 1))) - 1

# --- Compression of the lattice, third-order Birch-Murnaghan, B' = 4 ---
def birch(v):
    return 1.5 * BULK * (v**(-7/3) - v**(-5/3))


v_rel = brentq(lambda v: birch(v) - P, 0.9, 1.0)
assert abs(v_rel - (1 - P / BULK)) < 5e-4
hop_area = v_rel**(2/3) - 1
attempt = v_rel**(-GRUNEISEN) - 1

# --- Carriers: Fermi-Dirac neutrality against simple formulas ---
dos = 2*(2*np.pi*DOS_MASS*const.m_e*const.k*T/const.h**2)**1.5 * 1e-6
s = np.linspace(0, 8, 4001)


def carriers(eta):
    f = 2 * s**2 / (1 + np.exp(s**2 - eta))
    return dos * 2 / np.sqrt(np.pi) * f.sum() * (s[1] - s[0])


def hole_ratio(acceptors, gap):
    """Hole concentration over intrinsic concentration."""
    def charge(level):
        return (carriers(-level/kT) - carriers((level-gap)/kT)
                - acceptors)
    level = brentq(charge, -0.3, gap)
    return carriers(-level/kT) / carriers(-gap/(2*kT))


ni = dos * np.exp(-GAP_HOT / (2*kT))
assert abs(carriers(-GAP_HOT/(2*kT)) / ni - 1) < 0.05
PEAK, HEAVY = 1e17, 3e19    # cm^-3
gap_pressed = GAP_HOT + GAP_SLOPE * P
light_0 = hole_ratio(PEAK, GAP_HOT)
reduced = PEAK / (2 * ni)
assert abs(light_0 - (reduced + np.sqrt(1 + reduced**2))) < 2e-3
light_change = hole_ratio(PEAK, gap_pressed) / light_0
heavy_change = hole_ratio(HEAVY, gap_pressed) / hole_ratio(HEAVY, GAP_HOT)
heavy_formula = np.exp(GAP_SLOPE * P / (2*kT))
assert abs(heavy_change / heavy_formula - 1) < 0.01
assert abs(light_change - 1) < 0.005

low = np.exp(0.00335 * P * GPA_NM3 / kT) - 1
high = np.exp(0.00345 * P * GPA_NM3 / kT) - 1
double_p = kT * np.log(2) / (-V_ACT * GPA_NM3)

print(f"Temperature: {T:.0f} K; pressure: {P:.1f} GPa")
print(f"Activation volume: {V_ACT:.4f} nm^3")
print(f"Silicon lattice constant (rough): {LATTICE:.3f} nm")
print(f"Volume per silicon atom: {omega:.4f} nm^3")
print(f"Activation volume / atomic volume: {V_ACT/omega:.3f}")
print(f"1 GPa nm^3 in eV: {GPA_NM3:.4f} eV")
print(f"Pressure work P*V: {work:.5f} eV = {work*const.e:.3e} J")
print(f"Thermal energy kT: {kT:.5f} eV = {kT*const.e:.4e} J")
print(f"Exponent -P*V/kT: {exponent:.4f}")
print(f"Diffusivity ratio D(P)/D(0): {factor:.4f}")
print(f"Rise in diffusivity: {100*(factor-1):.1f} %")
print(f"Linear estimate of the rise: {100*exponent:.1f} %")
print(f"Rise for |V| = 0.00335 / 0.00345 nm^3: {100*low:.1f} / {100*high:.1f} %")
print(f"Pressure that doubles D (constant V): {double_p:.2f} GPa")
print(f"Mean-volume test at 0.5 GPa, slope: {slope_volume:.6f} nm^3")
print(f"Mean-volume test at 0.5 GPa, means: {mean_volume:.6f} nm^3")
print(f"Split, interstitial formation: {V_INT:.4f} nm^3")
print(f"Split, pairing: {V_PAIR:.4f} nm^3; migration: {V_MIG:.4f} nm^3")
print(f"D ratio from rate matrix, equilibrium: {float(ratio):.4f}")
print(f"D ratio from rate matrix, frozen supply: {float(frozen_ratio):.4f}")
print(f"Rough prefactor: {D_PREF:.1f} cm^2/s; energy: {E_ACT:.1f} eV")
print(f"D at zero pressure: {D0_cm:.2e} cm^2/s = {D0_nm:.2e} nm^2/s")
print(f"D under pressure: {D0_cm*factor:.2e} cm^2/s = {D0_nm*factor:.2e} nm^2/s")
print(f"Anneal time: {TIME:.0f} s; initial marker sigma: {SIGMA0:.1f} nm")
print(f"Added variance 2Dt, zero pressure: {2*D0_nm*TIME:.1f} nm^2")
print(f"Added variance 2Dt, under pressure: {2*D0_nm*factor*TIME:.1f} nm^2")
print(f"Final sigma, zero pressure: {widths[0]:.2f} nm")
print(f"Final sigma, under pressure: {widths[1]:.2f} nm")
print(f"Relative change of final sigma: {100*(widths[1]/widths[0]-1):.1f} %")
print(f"Equivalent heating, root search: {T_same-T:.2f} K")
print(f"Equivalent heating, formula: {dT_formula:.2f} K")
print(f"Change of D for 1 K of heating: {100*one_kelvin:.1f} %")
print(f"Bulk modulus (rough): {BULK:.0f} GPa; Grueneisen: {GRUNEISEN:.1f}")
print(f"Unequal compliance, change of ln D: {compliance_term:.4f}")
print(f"Change of squared hop length: {100*hop_area:.2f} %")
print(f"Change of attempt frequency: {100*attempt:.2f} %")
print(f"Hot gap (rough): {GAP_HOT:.2f} eV; slope: {GAP_SLOPE:.3f} eV/GPa")
print(f"Density-of-states mass (rough): {DOS_MASS:.1f} electron masses")
print(f"Intrinsic concentration at 1083 K: {ni:.1e} cm^-3")
print(f"Marker peak: {PEAK:.0e} cm^-3; p/ni there: {light_0:.3f}")
print(f"Pressure factor on p/ni, marker: {light_change:.4f}")
print(f"Heavy doping for comparison: {HEAVY:.0e} cm^-3")
print(f"Pressure factor on p/ni, heavy: {heavy_change:.4f}")
print(f"Same factor from exp(dEg/2kT): {heavy_formula:.4f}")
print(f"Rise of D in heavy doping: {100*(factor*heavy_change-1):.1f} %")
print("every check passed")
```

Output:

```
Temperature: 1083 K; pressure: 1.0 GPa
Activation volume: -0.0034 nm^3
Silicon lattice constant (rough): 0.543 nm
Volume per silicon atom: 0.0200 nm^3
Activation volume / atomic volume: -0.170
1 GPa nm^3 in eV: 6.2415 eV
Pressure work P*V: -0.02122 eV = -3.400e-21 J
Thermal energy kT: 0.09333 eV = 1.4952e-20 J
Exponent -P*V/kT: 0.2274
Diffusivity ratio D(P)/D(0): 1.2553
Rise in diffusivity: 25.5 %
Linear estimate of the rise: 22.7 %
Rise for |V| = 0.00335 / 0.00345 nm^3: 25.1 / 26.0 %
Pressure that doubles D (constant V): 3.05 GPa
Mean-volume test at 0.5 GPa, slope: -0.003545 nm^3
Mean-volume test at 0.5 GPa, means: -0.003545 nm^3
Split, interstitial formation: -0.0060 nm^3
Split, pairing: 0.0010 nm^3; migration: 0.0016 nm^3
D ratio from rate matrix, equilibrium: 1.2553
D ratio from rate matrix, frozen supply: 0.8404
Rough prefactor: 1.0 cm^2/s; energy: 3.5 eV
D at zero pressure: 5.16e-17 cm^2/s = 5.16e-03 nm^2/s
D under pressure: 6.48e-17 cm^2/s = 6.48e-03 nm^2/s
Anneal time: 3600 s; initial marker sigma: 10.0 nm
Added variance 2Dt, zero pressure: 37.2 nm^2
Added variance 2Dt, under pressure: 46.6 nm^2
Final sigma, zero pressure: 11.71 nm
Final sigma, under pressure: 12.11 nm
Relative change of final sigma: 3.4 %
Equivalent heating, root search: 6.61 K
Equivalent heating, formula: 6.57 K
Change of D for 1 K of heating: 3.5 %
Bulk modulus (rough): 100 GPa; Grueneisen: 1.0
Unequal compliance, change of ln D: 0.0067
Change of squared hop length: -0.65 %
Change of attempt frequency: 0.99 %
Hot gap (rough): 0.85 eV; slope: -0.015 eV/GPa
Density-of-states mass (rough): 1.1 electron masses
Intrinsic concentration at 1083 K: 2.1e+18 cm^-3
Marker peak: 1e+17 cm^-3; p/ni there: 1.024
Pressure factor on p/ni, marker: 0.9982
Heavy doping for comparison: 3e+19 cm^-3
Pressure factor on p/ni, heavy: 0.9238
Same factor from exp(dEg/2kT): 0.9228
Rise of D in heavy doping: 16.0 %
every check passed
```
